# Mott Thermopower of a Degenerate Channel from the Sommerfeld Expansion: verification in Python

```python
"""
Result under test: Mott thermopower of a degenerate channel,
    S = -(pi^2 kB^2 T / 3e) dln(sigma)/dE at E = mu,
with relative correction
    (kB T)^2 [ (7 pi^2/30) sigma'''/sigma' - (pi^2/6) sigma''/sigma ].
sigma(E): energy-resolved conductivity; mu: chemical potential; e > 0;
S = (1/e) d(electrochemical potential)/dT at zero current.
Example: GaAs electron sheet, remote charged dopants, Thomas-Fermi screening,
one occupied subband, no electron-electron collisions.
Energies in eV and lengths in nm, except in the phonon part (SI units).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

e, hbar, kB = const.e, const.hbar, const.k
kB_eV = kB / e
kB_over_e = 1e6 * kB_eV                       # microvolt per kelvin


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def two_panels(low, middle, high, count=120):
    x1, w1 = gauss(low, middle, count)
    x2, w2 = gauss(middle, high, count)
    return np.concatenate((x1, x2)), np.concatenate((w1, w2))


def kinetic(sigma, mu, kT):
    """Full thermal integrals: thermopower in units kB/e, and conductance."""
    y, w = two_panels(-min(40.0, mu / kT), 0.0, 40.0)
    weight = w * sigma(mu + kT * y) / (4 * np.cosh(y / 2) ** 2)
    return -np.sum(y * weight) / np.sum(weight), np.sum(weight)


# ---------- thermal moments and order of the expansion ----------
y, w = two_panels(-60.0, 0.0, 60.0, 200)
thermal = w / (4 * np.cosh(y / 2) ** 2)
moment2, moment4 = np.sum(thermal * y**2), np.sum(thermal * y**4)
assert abs(np.sum(thermal) - 1) < 1e-10
assert abs(moment2 - np.pi**2 / 3) < 1e-9
assert abs(moment4 - 7 * np.pi**4 / 15) < 1e-8


def correction(s0, s1, s2, s3, kT):
    return kT**2 * (7 * np.pi**2 / 30 * s3 / s1 - np.pi**2 / 6 * s2 / s0)


X = sp.symbols("X", positive=True)
trial = X**2 / (1 + X)
trial_derivs = [float(sp.diff(trial, X, j).subs(X, 1)) for j in range(4)]
lead_error, next_error = [], []
for t in (0.02, 0.01):
    full = kinetic(lambda E: E**2 / (1 + E), 1.0, t)[0]
    lead = -np.pi**2 / 3 * t * trial_derivs[1] / trial_derivs[0]
    lead_error.append(full / lead - 1)
    next_error.append(full / lead - 1 - correction(*trial_derivs, t))
ratio_lead = lead_error[0] / lead_error[1]
ratio_next = next_error[0] / next_error[1]
assert abs(ratio_lead - 4) < 0.2
assert abs(ratio_next - 16) < 1.5

# ---------- conductivity edge at mu: the expansion must not be used ----------
edge_S = kinetic(lambda E: np.maximum(E - 1.0, 0.0), 1.0, 0.01)[0]
assert abs(edge_S + np.pi**2 / (6 * np.log(2))) < 1e-8

# ---------- GaAs sheet ----------
mass_ratio, kappa = 0.067, 12.9
density = 3e11 * 1e-14                        # nm^-2
distance = 30.0                               # nm, dopants to electrons
T = 4.0
kT = kB_eV * T
mass = mass_ratio * const.m_e
eps = kappa * const.epsilon_0
h2_2m = hbar**2 / (2 * mass * e) * 1e18       # eV nm^2
dos = 1 / (2 * np.pi * h2_2m)                 # eV^-1 nm^-2, both spins
coulomb = e / (2 * eps) * 1e9                 # e^2/(2 eps), eV nm
q_screen = coulomb * dos
E_F = density / dos
k_F = np.sqrt(E_F / h2_2m)
assert abs(k_F**2 / (2 * np.pi) / density - 1) < 1e-12
phi, phi_w = gauss(0.0, np.pi, 300)


def broadening(E, remote=density, background=0.0, d=distance, kink=False):
    """hbar/tau in eV for momentum relaxation by charged centres."""
    k = np.sqrt(np.atleast_1d(E) / h2_2m)
    q = 2 * k[:, None] * np.sin(phi / 2)
    screen = q_screen
    if kink:                                  # static T=0 screening above 2k_F
        inside = np.maximum(0.0, 1 - (2 * k_F / q) ** 2)
        screen = q_screen * (1 - np.sqrt(inside))
    centres = remote * np.exp(-2 * q * d) + background / q
    kernel = centres * (1 - np.cos(phi)) / (q + screen) ** 2
    return coulomb**2 / (2 * h2_2m) * (kernel @ phi_w) / np.pi


def sigma(E, **options):
    """Energy-resolved sheet conductivity in siemens."""
    return 2 * e**2 / const.h * E / broadening(E, **options)


def tau_exponent(E, d):
    q = 2 * np.sqrt(E / h2_2m) * np.sin(phi / 2)
    weight = phi_w * (1 - np.cos(phi)) * np.exp(-2 * q * d)
    weight = weight / (q + q_screen) ** 2
    return np.sum(weight * (q * d + q / (q + q_screen))) / np.sum(weight)


gamma = broadening(E_F)[0]
mobility = hbar / (gamma * mass)              # m^2/(V s)
sheet = sigma(E_F)[0]
assert abs(sheet / (density * 1e18 * e * mobility) - 1) < 1e-9
p = tau_exponent(E_F, distance)
h = 1e-3
p_numeric = -np.log(broadening(E_F * (1 + h))[0]
                    / broadening(E_F * (1 - h))[0]) / (2 * h)
assert abs(p - p_numeric) < 1e-4
p_far = tau_exponent(E_F, 600.0)
assert abs(p_far - 1.5) < 0.03


def chemical_potential(fermi, thermal_energy):
    r = fermi / thermal_energy
    return thermal_energy * (r + np.log1p(-np.exp(-r)))


def mott(temperature):
    return -np.pi**2 / 3 * kB_over_e * kB_eV * temperature / E_F * (1 + p)


mu = chemical_potential(E_F, kT)
occupied = quad(lambda E: dos * expit((mu - E) / kT), 0, mu + 40 * kT,
                points=[mu], epsabs=1e-13)[0]
assert abs(occupied / density - 1) < 1e-7
S_mott = mott(T)
S_full = kB_over_e * kinetic(sigma, mu, kT)[0]
h = 0.02
s = [sigma(E_F * (1 + j * h))[0] for j in (-2, -1, 0, 1, 2)]
s1 = (s[3] - s[1]) / (2 * h)
s2 = (s[3] - 2 * s[2] + s[1]) / h**2
s3 = (s[4] - 2 * s[3] + 2 * s[1] - s[0]) / (2 * h**3)
predicted = correction(s[2], s1, s2, s3, kT / E_F)
observed = S_full / S_mott - 1
assert abs(observed - predicted) < 0.1 * abs(predicted)

# zero-current voltage between a hot and a cold reservoir
dT = 0.02
E_grid, E_w = two_panels(0.0, mu, mu + 40 * kT, 200)
sigma_grid = sigma(E_grid)


def net_current(dmu):
    hot = expit((mu + dmu / 2 - E_grid) / (kB_eV * (T + dT / 2)))
    cold = expit((mu - dmu / 2 - E_grid) / (kB_eV * (T - dT / 2)))
    return np.sum(E_w * sigma_grid * (hot - cold)) / (sheet * kT)


dmu = brentq(net_current, -0.1 * kT, 0.1 * kT, xtol=1e-16)
S_open = 1e6 * dmu / dT
assert abs(S_open / S_full - 1) < 1e-4

T_warm = 16.0
kT_warm = kB_eV * T_warm
S_warm = kB_over_e * kinetic(
    sigma, chemical_potential(E_F, kT_warm), kT_warm)[0]


# density sweep with fixed charges, and with dopants that follow the density
def density_slope(dopants_follow):
    logs = []
    for factor in (0.99, 1.01):
        remote = density * (factor if dopants_follow else 1.0)
        level = chemical_potential(E_F * factor, kT)
        G = kinetic(lambda E: sigma(E, remote=remote), level, kT)[1]
        logs.append(np.log(G))
    return (logs[1] - logs[0]) / np.log(1.01 / 0.99)


slope_gate, slope_doping = density_slope(False), density_slope(True)
unit_S = -np.pi**2 / 3 * kB_over_e * kT / E_F
S_gate, S_doping = unit_S * slope_gate, unit_S * slope_doping
assert abs(S_gate / S_full - 1) < 0.01
assert abs(S_doping / S_full - 1) > 0.2

# ---------- sizes of some neglected effects ----------
# Electron-electron collisions are not estimated here. At 4 K they are faster
# than the impurity scattering and would bring S to about -11 uV/K, a far
# larger change than the screening kink or the background charges make.
# The subband spacing is that of a constant-field well. It does not show that
# the second subband is empty: without depletion charge, a self-consistent
# well puts that level near E_F.
background = 1e14 * 1e-21                     # nm^-3
S_kink = kB_over_e * kinetic(lambda E: sigma(E, kink=True), mu, kT)[0]
assert abs(S_kink / S_full - 1) < 1e-3
S_back = kB_over_e * kinetic(
    lambda E: sigma(E, background=background), mu, kT)[0]
S_back_kink = kB_over_e * kinetic(
    lambda E: sigma(E, background=background, kink=True), mu, kT)[0]
mobility_back = hbar / (broadening(E_F, background=background)[0] * mass)
field = e * density * 1e18 / (2 * eps) * 1e-9           # V/nm
airy = -ai_zeros(2)[0]
subband_gap = (airy[1] - airy[0]) * (h2_2m * field**2) ** (1 / 3)
second_exponent = (subband_gap - E_F) / kT
band_gap = 1.5
weak_loc = e**2 / (np.pi * const.h) / sheet

# phonon drag if the lattice also carries the gradient (SI units);
# screened as a sheet of zero thickness, without piezoelectric coupling:
# both simplifications make the drag too small, together about threefold
sound, mass_density, deform = 5200.0, 5320.0, 8.0 * e
b = 0.25e9                                    # sheet profile z^2 exp(-b z)
phonon_path = 1e-3


def phonon_rate(temperature, screened):
    qz, qz_w = gauss(0.0, 10 * b, 300)
    q = 2 * k_F * 1e9 * np.sin(phi / 2)[:, None]
    Q = np.sqrt(q**2 + qz**2)
    x = hbar * sound * Q / (kB * temperature)
    occupation = x / (4 * np.sinh(x / 2) ** 2)
    value = deform**2 * hbar * Q / (mass_density * sound) * occupation
    value = value / (1 + (qz / b) ** 2) ** 3
    if screened:
        value = value * (q / (q + q_screen * 1e9)) ** 2
    angular = phi_w * (1 - np.cos(phi)) / np.pi
    return mass / hbar**3 * (angular @ value @ qz_w) / np.pi


inverse_width = b * quad(lambda u: (u**2 * np.exp(-u) / 2) ** 2, 0, 50)[0]
classical = (mass * deform**2 * kB * 4000 * inverse_width
             / (hbar**3 * mass_density * sound**2))
assert abs(phonon_rate(4000.0, False) / classical - 1) < 1e-3
for x in (0.5, 3.0):                          # Pauli factor for absorption
    pauli = quad(lambda u: expit(-u) * expit(u + x), -50, 50,
                 points=[-x, 0])[0]
    assert abs(pauli - x / (1 - np.exp(-x))) < 1e-7
mobility_phonon = e / (mass * phonon_rate(T, True))
S_drag = -1e6 * sound * phonon_path / (mobility_phonon * T)

# ---------- output ----------
print(f"second, fourth thermal moment: {moment2:.6f}, {moment4:.6f}")
print(f"error ratio on halving T, Mott term: {ratio_lead:.3f}")
print(f"error ratio on halving T, with correction: {ratio_next:.2f}")
print(f"kB/e: {kB_over_e:.3f} uV/K")
print(f"S at a linear conductivity edge: {edge_S:.4f} kB/e")
print(f"same in uV/K: {edge_S * kB_over_e:.1f}")
print(f"mass ratio, dielectric constant: {mass_ratio}, {kappa}")
print(f"sheet density: {density * 1e14:.2e} cm^-2")
print(f"dopant distance: {distance:.1f} nm; temperature: {T:.1f} K")
print(f"density of states: {dos * 1e14:.4e} eV^-1 cm^-2")
print(f"Fermi energy: {1e3 * E_F:.3f} meV; kT: {1e3 * kT:.4f} meV")
print(f"kT/E_F: {kT / E_F:.5f}; exp(-E_F/kT): {np.exp(-E_F / kT):.1e}")
print(f"Fermi wave number: {k_F:.4f} nm^-1")
print(f"screening wave number: {q_screen:.4f} nm^-1")
print(f"hbar/tau: {1e3 * gamma:.5f} meV")
print(f"mobility: {1e4 * mobility:.3e} cm^2/Vs")
print(f"sheet conductivity: {1e3 * sheet:.2f} mS")
print(f"exponent p, formula: {p:.4f}; numeric: {p_numeric:.4f}")
print(f"exponent p at 600 nm distance: {p_far:.4f}")
print(f"S Mott: {S_mott:.3f} uV/K")
print(f"S full integral: {S_full:.3f} uV/K")
print(f"S from zero-current voltage: {S_open:.3f} uV/K")
print(f"full/Mott - 1: {100 * observed:.3f} %")
print(f"predicted by next term: {100 * predicted:.3f} %")
print(f"at {T_warm:.0f} K, same sigma(E), Mott: {mott(T_warm):.2f} uV/K")
print(f"at {T_warm:.0f} K, same sigma(E), full: {S_warm:.2f} uV/K")
print(f"dlnG/dln n, fixed charges: {slope_gate:.4f}")
print(f"dlnG/dln n, dopants follow n: {slope_doping:.4f}")
print(f"S inferred, fixed charges: {S_gate:.2f} uV/K")
print(f"S inferred, dopants follow n: {S_doping:.2f} uV/K")
print(f"S with screening kink: {S_kink:.3f} uV/K")
print(f"background charge density: {background * 1e21:.1e} cm^-3")
print(f"mobility with background: {1e4 * mobility_back:.3e} cm^2/Vs")
print(f"S with background: {S_back:.2f} uV/K")
print(f"S with background and kink: {S_back_kink:.2f} uV/K")
print(f"well field: {10 * field:.4f} MV/cm")
print(f"subband spacing, constant-field well: {1e3 * subband_gap:.1f} meV")
print(f"(second subband - E_F)/kT, same well: {second_exponent:.1f}")
print(f"band gap (rough): {band_gap} eV; E_F/gap: {E_F / band_gap:.4f}")
print(f"weak localisation per unit log: {100 * weak_loc:.4f} %")
print(f"sound speed: {sound:.0f} m/s; density: {mass_density:.0f} kg/m^3")
print(f"deformation potential: {deform / e:.1f} eV")
print(f"sheet profile parameter b: {b * 1e-9:.2f} nm^-1")
print(f"phonon path: {1e3 * phonon_path:.1f} mm")
print(f"phonon mobility (zero-thickness screening, no piezo): {1e4 * mobility_phonon:.2e} cm^2/Vs")
print(f"phonon-drag S (zero-thickness screening, no piezo): {S_drag:.0f} uV/K")
print("tests ok")
```

Running it gives:

```
second, fourth thermal moment: 3.289868, 45.457576
error ratio on halving T, Mott term: 4.006
error ratio on halving T, with correction: 16.06
kB/e: 86.173 uV/K
S at a linear conductivity edge: -2.3731 kB/e
same in uV/K: -204.5
mass ratio, dielectric constant: 0.067, 12.9
sheet density: 3.00e+11 cm^-2
dopant distance: 30.0 nm; temperature: 4.0 K
density of states: 2.7988e+13 eV^-1 cm^-2
Fermi energy: 10.719 meV; kT: 0.3447 meV
kT/E_F: 0.03216; exp(-E_F/kT): 3.1e-14
Fermi wave number: 0.1373 nm^-1
screening wave number: 0.1963 nm^-1
hbar/tau: 0.01287 meV
mobility: 1.343e+06 cm^2/Vs
sheet conductivity: 64.53 mS
exponent p, formula: 1.5201; numeric: 1.5201
exponent p at 600 nm distance: 1.5001
S Mott: -22.975 uV/K
S full integral: -22.868 uV/K
S from zero-current voltage: -22.868 uV/K
full/Mott - 1: -0.463 %
predicted by next term: -0.466 %
at 16 K, same sigma(E), Mott: -91.90 uV/K
at 16 K, same sigma(E), full: -85.79 uV/K
dlnG/dln n, fixed charges: 2.5071
dlnG/dln n, dopants follow n: 1.5071
S inferred, fixed charges: -22.86 uV/K
S inferred, dopants follow n: -13.74 uV/K
S with screening kink: -22.868 uV/K
background charge density: 1.0e+14 cm^-3
mobility with background: 1.220e+06 cm^2/Vs
S with background: -22.41 uV/K
S with background and kink: -22.17 uV/K
well field: 0.0210 MV/cm
subband spacing, constant-field well: 23.8 meV
(second subband - E_F)/kT, same well: 38.0
band gap (rough): 1.5 eV; E_F/gap: 0.0071
weak localisation per unit log: 0.0191 %
sound speed: 5200 m/s; density: 5320 kg/m^3
deformation potential: 8.0 eV
sheet profile parameter b: 0.25 nm^-1
phonon path: 1.0 mm
phonon mobility (zero-thickness screening, no piezo): 1.05e+08 cm^2/Vs
phonon-drag S (zero-thickness screening, no piezo): -124 uV/K
tests ok
```
